# Thermal Chemical-Potential Shift of a Free-Electron Metal Gate: a numerical check

```python
# RESULT UNDER TEST
# Free electrons at fixed density have the chemical potential
#   mu(T) = EF * [1 - (pi^2/12) t^2 - (pi^4/80) t^4 - ...],  t = kB*T/EF,
# so for EF = 7 eV and T = 300 K the shift mu - EF is smaller than 0.1 meV.
# Symbols: EF Fermi energy at zero temperature, mu chemical potential above
# the band bottom, kF Fermi wave number, n density, kT thermal energy.
# Densities are computed in atomic units; names ending in _ev are in eV.
# The program also sizes effects outside the fixed-density bulk model.

import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]
KB_EV = const.k / const.e

fermi_ev = 7.0
temperature = 300.0
limit_ev = 1.0e-4
fermi = fermi_ev / HARTREE_EV
k_fermi = np.sqrt(2 * fermi)
density_zero = k_fermi**3 / (3 * np.pi**2)
kt_ev = KB_EV * temperature
t_ratio = kt_ev / fermi_ev

nodes, weights = np.polynomial.legendre.leggauss(24)


def density(mu, kt):
    """Density from the occupation of plane waves, two spins, atomic units."""
    energies = np.linspace(mu - 40 * kt, mu + 40 * kt, 21)
    edges = np.concatenate(([0.0], np.sqrt(2 * np.clip(energies, 0, None))))
    half = 0.5 * np.diff(edges)[:, None]
    middle = 0.5 * (edges[1:] + edges[:-1])[:, None]
    k = middle + half * nodes
    occupation = expit((mu - k**2 / 2) / kt)
    return np.sum(half * weights * k**2 * occupation) / np.pi**2


def solve_mu_ev(temp, target=density_zero):
    """Chemical potential that reproduces the target density."""
    kt = KB_EV * temp / HARTREE_EV
    root = brentq(lambda mu: density(mu, kt) / target - 1,
                  0.9 * fermi, 1.05 * fermi, xtol=1e-16, rtol=1e-15)
    return root * HARTREE_EV


def quadratic_shift_ev(temp):
    return -np.pi**2 * (KB_EV * temp)**2 / (12 * fermi_ev)


# Density of plane waves: explicit count in a periodic box.
radius = 30
grid = np.arange(-radius, radius + 1)
squares = (grid[:, None, None]**2 + grid[None, :, None]**2
           + grid[None, None, :]**2)
box_length = 2 * np.pi * radius / k_fermi
counted_density = 2 * np.count_nonzero(squares <= radius**2) / box_length**3
# The finite box leaves a surface fluctuation well below one percent.
assert abs(counted_density / density_zero - 1) < 0.01

# Moments of the thermal weight, by quadrature.
moments = [quad(lambda x, p=p: x**p * expit(x) * expit(-x), -60, 60,
                points=[0], epsabs=1e-11, limit=200)[0] for p in (0, 2, 4)]
assert np.allclose(moments, [1, np.pi**2 / 3, 7 * np.pi**4 / 15], rtol=1e-8)

# Density excess if the chemical potential did not move.
excess = density(fermi, kt_ev / HARTREE_EV) / density_zero - 1
assert abs(excess / (np.pi**2 * t_ratio**2 / 8) - 1) < 1e-3

# Main result and the fourth-order coefficient.
shift_ev = solve_mu_ev(temperature) - fermi_ev
estimate_ev = quadratic_shift_ev(temperature)
fourth_ev = -np.pi**4 / 80 * fermi_ev * t_ratio**4
assert abs(shift_ev / estimate_ev - 1) < 1e-4
assert -limit_ev < shift_ev < 0
fourth_coefficients = []
for temp in (300.0, 1000.0, 3000.0):
    remainder = solve_mu_ev(temp) - fermi_ev - quadratic_shift_ev(temp)
    ratio = KB_EV * temp / fermi_ev
    fourth_coefficients.append(remainder / (fermi_ev * ratio**4))
# The next order contributes about one percent at 3000 K.
assert np.allclose(fourth_coefficients, -np.pi**4 / 80, rtol=0.02)

# Temperature at which the shift reaches the limit.
limit_temp = brentq(lambda x: solve_mu_ev(x) - fermi_ev + limit_ev, 200, 600)
limit_temp_formula = np.sqrt(12 * fermi_ev * limit_ev) / (np.pi * KB_EV)
assert abs(limit_temp / limit_temp_formula - 1) < 1e-4
hot_temp = 400.0
hot_shift_ev = solve_mu_ev(hot_temp) - fermi_ev
assert hot_shift_ev < -limit_ev

# Thermal expansion changes the density.
expansion = 17e-6
heating = hot_temp - temperature
dilated = density_zero / (1 + expansion * heating)**3
total_change_ev = solve_mu_ev(hot_temp, dilated) - solve_mu_ev(temperature)
fixed_change_ev = hot_shift_ev - shift_ev
expansion_ev = -2 * expansion * fermi_ev * heating
formula_change_ev = (expansion_ev + quadratic_shift_ev(hot_temp)
                     - quadratic_shift_ev(temperature))
# The omitted second order in the strain is about 0.3 percent.
assert abs(total_change_ev / formula_change_ev - 1) < 0.005

# A steep density of states exp(slope*(E-EF)), integrated numerically.
slope = 1.0
step = 0.01
offset = np.arange(-40, 4, step)


def steep_count(delta):
    return step * np.sum(np.exp(slope * offset)
                         * expit((delta - offset) / kt_ev))


steep_shift_ev = brentq(lambda d: steep_count(d) - 1 / slope,
                        -0.1, 0.1, xtol=1e-14)
steep_formula_ev = -np.pi**2 * kt_ev**2 * slope / 6
assert abs(steep_shift_ev / steep_formula_ev - 1) < 1e-3
slope_limit = 6 * limit_ev / (np.pi**2 * kt_ev**2)

# Hard-wall film: fixed areal density, discrete subbands.
subbands = np.arange(1, 61)


def film_shift_ev(half_waves):
    """half_waves = thickness*kF/pi; zero-temperature EF stays at 7 eV."""
    levels = fermi_ev * (subbands / half_waves)**2
    target = np.sum(np.clip(fermi_ev - levels, 0, None))

    def surplus(delta):
        x = (fermi_ev + delta - levels) / kt_ev
        return kt_ev * np.sum(np.logaddexp(0, x)) - target

    return brentq(surplus, -0.05, 0.05, xtol=1e-15)


edge_index = 22
film_nm = edge_index * np.pi / k_fermi * BOHR_ANG / 10
between_nm = (edge_index + 0.5) * np.pi / k_fermi * BOHR_ANG / 10
edge_shift_ev = film_shift_ev(edge_index)
edge_formula_ev = -kt_ev * np.log(2) / (edge_index - 0.5)
between_shift_ev = film_shift_ev(edge_index + 0.5)
assert abs(edge_shift_ev / edge_formula_ev - 1) < 0.01
assert abs(between_shift_ev) < 1e-6
sizes = np.linspace(edge_index - 0.5, edge_index + 0.5, 801)
film_values = np.array([film_shift_ev(s) for s in sizes])
average_ev = np.sum(0.5 * (film_values[1:] + film_values[:-1])
                    * np.diff(sizes))
# Finite thickness leaves a relative difference of order 1/(2*edge_index).
assert abs(average_ev / shift_ev - 1) < 0.05

# Static field penetration in planar Thomas-Fermi theory.
permittivity = 20.0
oxide_field_mv_cm = 2.0
metal_field = permittivity * oxide_field_mv_cm * 1e8 / FIELD_AU
screening = np.sqrt(np.pi / (4 * k_fermi))
linear_drop_ev = metal_field * screening * HARTREE_EV


def field_balance(drop):
    added = quad(lambda u: (2 * (fermi + u))**1.5 / (3 * np.pi**2)
                 - density_zero, 0, drop, epsabs=1e-14)[0]
    return added - metal_field**2 / (8 * np.pi)


nonlinear_drop_ev = brentq(field_balance, 0, 0.1) * HARTREE_EV
assert abs(nonlinear_drop_ev / linear_drop_ev - 1) < 0.01

print(f"Fermi energy: {fermi_ev:.3f} eV")
print(f"Fermi energy: {fermi:.6f} hartree")
print(f"Temperature: {temperature:.1f} K")
print(f"Thermal energy kT: {kt_ev:.6f} eV")
print(f"Ratio kT/EF: {t_ratio:.6e} (no unit)")
print(f"Fermi wave number: {k_fermi / BOHR_ANG:.4f} 1/angstrom")
print(f"Electron density: {density_zero / BOHR_ANG**3:.5f} 1/angstrom^3")
print(f"Box count / density formula: {counted_density/density_zero:.5f}")
print(f"Thermal weight, second moment: {moments[1]:.6f} (no unit)")
print(f"Thermal weight, fourth moment: {moments[2]:.6f} (no unit)")
print(f"Density excess at fixed mu: {excess:.4e} (fraction)")
print(f"Shift, quadratic formula: {estimate_ev:.6e} eV")
print(f"Shift, density equation: {shift_ev:.6e} eV")
print(f"Shift, density equation: {shift_ev * 1e3:.4f} meV")
print(f"Fourth-order term: {fourth_ev:.3e} eV")
for temp, value in zip((300, 1000, 3000), fourth_coefficients):
    print(f"Fourth coefficient from {temp} K: {value:.4f} (no unit)")
print(f"Fourth coefficient, formula: {-np.pi**4 / 80:.4f} (no unit)")
print(f"Chosen limit: {limit_ev * 1e3:.3f} meV")
print(f"Temperature where limit is reached: {limit_temp:.1f} K")
print(f"Shift at {hot_temp:.0f} K: {hot_shift_ev * 1e3:.4f} meV")
print(f"Rough linear expansion: {expansion:.2e} 1/K")
print(f"300-400 K change, fixed density: {fixed_change_ev*1e3:.4f} meV")
print(f"300-400 K expansion term: {expansion_ev * 1e3:.2f} meV")
print(f"300-400 K total change of mu: {total_change_ev * 1e3:.2f} meV")
print(f"Free-electron log slope of DOS: {1/(2*fermi_ev):.4f} 1/eV")
print(f"Log slope that reaches limit: {slope_limit:.4f} 1/eV")
print(f"Chosen steep log slope: {slope:.2f} 1/eV")
print(f"Steep-band shift, numerical: {steep_shift_ev*1e3:.4f} meV")
print(f"Steep-band shift, formula: {steep_formula_ev*1e3:.4f} meV")
print(f"Subband edge index: {edge_index} (no unit)")
print(f"Film thickness, edge at EF: {film_nm:.3f} nm")
print(f"Film shift, edge at EF: {edge_shift_ev * 1e3:.4f} meV")
print(f"Film edge formula: {edge_formula_ev * 1e3:.4f} meV")
print(f"Film thickness, EF between edges: {between_nm:.3f} nm")
print(f"Film shift, between edges: {between_shift_ev*1e3:.2e} meV")
print(f"Film shift, thickness average: {average_ev*1e3:.4f} meV")
print(f"Rough oxide permittivity: {permittivity:.1f} (relative)")
print(f"Rough oxide field: {oxide_field_mv_cm:.2f} MV/cm")
print(f"Screening length: {screening * BOHR_ANG:.4f} angstrom")
print(f"Field-penetration drop, linear: {linear_drop_ev:.4f} eV")
print(f"Field-penetration drop, nonlinear: {nonlinear_drop_ev:.4f} eV")
print("success")
```

Running it gives:

```
Fermi energy: 7.000 eV
Fermi energy: 0.257245 hartree
Temperature: 300.0 K
Thermal energy kT: 0.025852 eV
Ratio kT/EF: 3.693143e-03 (no unit)
Fermi wave number: 1.3555 1/angstrom
Electron density: 0.08411 1/angstrom^3
Box count / density formula: 0.99986
Thermal weight, second moment: 3.289868 (no unit)
Thermal weight, fourth moment: 45.457576 (no unit)
Density excess at fixed mu: 1.6827e-05 (fraction)
Shift, quadratic formula: -7.852514e-05 eV
Shift, density equation: -7.852673e-05 eV
Shift, density equation: -0.0785 meV
Fourth-order term: -1.586e-09 eV
Fourth coefficient from 300 K: -1.2177 (no unit)
Fourth coefficient from 1000 K: -1.2190 (no unit)
Fourth coefficient from 3000 K: -1.2305 (no unit)
Fourth coefficient, formula: -1.2176 (no unit)
Chosen limit: 0.100 meV
Temperature where limit is reached: 338.5 K
Shift at 400 K: -0.1396 meV
Rough linear expansion: 1.70e-05 1/K
300-400 K change, fixed density: -0.0611 meV
300-400 K expansion term: -23.80 meV
300-400 K total change of mu: -23.80 meV
Free-electron log slope of DOS: 0.0714 1/eV
Log slope that reaches limit: 0.0910 1/eV
Chosen steep log slope: 1.00 1/eV
Steep-band shift, numerical: -1.0996 meV
Steep-band shift, formula: -1.0994 meV
Subband edge index: 22 (no unit)
Film thickness, edge at EF: 5.099 nm
Film shift, edge at EF: -0.8336 meV
Film edge formula: -0.8335 meV
Film thickness, EF between edges: 5.215 nm
Film shift, between edges: -1.41e-05 meV
Film shift, thickness average: -0.0804 meV
Rough oxide permittivity: 20.0 (relative)
Rough oxide field: 2.00 MV/cm
Screening length: 0.5537 angstrom
Field-penetration drop, linear: 0.2215 eV
Field-penetration drop, nonlinear: 0.2209 eV
success
```
